# How long is the telegraph dwell found at a random instant?

**Q:** I am measuring one oxide trap in a small silicon transistor. It empties and fills, and the threshold voltage jumps between two levels. Its filled dwells are exponential with mean $\tau_e=5$ ms. If I look at a random moment, find the trap filled, and measure that whole dwell from its start to its end, I expect 5 ms on average. The process is memoryless, so my looking cannot matter.

**A:** Memorylessness tells you about the remaining wait. Given that the trap is filled now, the mean time until emission is $\tau_e$, whatever has happened before. But you measure the whole dwell, which also includes the time already spent filled when you looked. That part is not zero, so the total must exceed $\tau_e$ on average.

**Q:** Then where does the extra time come from? My looking does not lengthen any dwell.

**A:** It changes which dwells you pick. A 20 ms dwell offers ten times as many moments to land in as a 2 ms dwell. Let us count time. Take a long stationary record, meaning that its statistics do not drift, and choose the instant without regard to the record. Suppose it holds $N$ filled dwells with density $f(t)$, mean $m$ and standard deviation $s$. About $N f(t)\,dt$ of them last between $t$ and $t+dt$, and together they cover a time $N t f(t)\,dt$. All filled dwells together cover $Nm$. The chance that an instant in the filled state lands in a dwell of length near $t$ is the ratio of these times, so the selected density is

$$g(t)=\frac{t f(t)}{m}.$$

It integrates to one because $\int_0^\infty t f\,dt=m$. Its mean is

$$\langle t\rangle_{\rm sel}=\int_0^\infty t\,g(t)\,dt=\frac{\langle t^2\rangle}{m}=\frac{m^2+s^2}{m}=m\left(1+\frac{s^2}{m^2}\right),$$

where $\langle t^2\rangle=m^2+s^2$ is the definition of the variance rearranged.

**Q:** And for my exponential dwells?

**A:** Put $f(t)=e^{-t/\tau}/\tau$. Integrating by parts, with boundary terms that vanish at both ends,

$$m=\int_0^\infty \frac{t}{\tau}e^{-t/\tau}dt=\int_0^\infty e^{-t/\tau}dt=\tau,$$

$$\langle t^2\rangle=\int_0^\infty \frac{t^2}{\tau}e^{-t/\tau}dt=2\int_0^\infty t\,e^{-t/\tau}dt=2\tau\cdot\tau=2\tau^2.$$

Hence $\langle t\rangle_{\rm sel}=2\tau^2/\tau=2\tau$. Your 5 ms becomes 10 ms. If you took that 10 ms for $\tau_e$, you would report an emission rate of 100 per second instead of 200 per second.

**Q:** I would like to see that agree with memorylessness, since you say it still holds.

**A:** Split the selected dwell into its age $a$, the part before your instant, and its remaining wait $r$. Within a dwell of length $t$ your instant is equally likely to be anywhere, so the age has density $1/t$ between 0 and $t$. The joint density of age and length is therefore $g(t)/t=f(t)/m$. Replace $t$ by $a+r$; at fixed $a$ this is a shift, so no extra factor appears:

$$p(a,r)=\frac{f(a+r)}{m}=\frac{e^{-(a+r)/\tau}}{\tau^2}=\frac{e^{-a/\tau}}{\tau}\cdot\frac{e^{-r/\tau}}{\tau}.$$

The density factorizes. Age and wait are independent, each exponential with mean $\tau$, and their sum has mean $2\tau$. The memoryless wait is one half of the answer.

A simulated record of your trap, with a mean empty time of 20 ms, shows the same split. Its filled dwells, each counted once, average 5.00 ms. Those found at random instants average 10.03 ms, made up of a mean age of 5.01 ms and a mean wait of 5.01 ms.

The selection also makes short dwells rarer. With $x=t/\tau$, the selected fraction shorter than $\tau$ is

$$\int_0^1 x e^{-x}dx=\Big[-(x+1)e^{-x}\Big]_0^1=1-\frac2e\approx0.264,$$

whereas among ordinary dwells it is $1-1/e\approx0.632$.

**Q:** Suppose I start my clock when the trap captures an electron, instead of at a random moment.

**A:** Then the age is zero and each capture contributes one dwell. The mean is $\tau_e$, with no doubling. The question is what gets one vote: a dwell or an instant.

**Q:** Is the factor still two if I ignore which state I land in and record whatever dwell is in progress?

**A:** Not unless the two mean times are equal. Let $\tau_c$ be the mean of the empty dwells, which end by capture, and take these dwells to be exponential too. Empty and filled dwells alternate, so they are equally numerous and the ordinary mean is $(\tau_c+\tau_e)/2$. A random instant finds the trap empty with probability $\tau_c/(\tau_c+\tau_e)$ and filled with probability $\tau_e/(\tau_c+\tau_e)$. Each state doubles its own mean, so

$$\langle t\rangle_{\rm sel}=\frac{\tau_c(2\tau_c)+\tau_e(2\tau_e)}{\tau_c+\tau_e}=\frac{2(\tau_c^2+\tau_e^2)}{\tau_c+\tau_e}.$$

Dividing by the ordinary mean and using $2(\tau_c^2+\tau_e^2)=(\tau_c+\tau_e)^2+(\tau_c-\tau_e)^2$ gives

$$\frac{4(\tau_c^2+\tau_e^2)}{(\tau_c+\tau_e)^2}=2+2\left(\frac{\tau_c-\tau_e}{\tau_c+\tau_e}\right)^2.$$

The ratio is 2 for equal times and approaches 4 when one time is much longer than the other. For 20 and 5 ms the means are 12.5 and 34 ms, a ratio of 2.72.

**Q:** My device has a second trap, B, with a mean empty time of 300 ms and a mean filled time of 100 ms. What is a dwell now?

**A:** Let it be the time between successive jumps of either trap, and assume that the traps are independent. In a given configuration $i$, each trap has one possible jump with a constant rate. The probability that neither has jumped after a time $t$ is the product of two exponentials, so the configuration's dwell is exponential with exit rate $k_i$ equal to the sum of the two rates. It does not matter that one trap may have been waiting since before the configuration began, because its remaining wait is memoryless. Each configuration has ordinary mean $1/k_i$ and selected mean $2/k_i$.

The occupation probabilities $\pi_i$ are products. Trap A is filled for a fraction $5/25=0.20$ of the time and B for $100/400=0.25$.

| Filled | $\pi_i$ | $k_i$ (1/s) | $1/k_i$ (ms) | $2/k_i$ (ms) |
|---|---|---|---|---|
| none | 0.60 | 53.3 | 18.75 | 37.50 |
| A | 0.15 | 203.3 | 4.92 | 9.84 |
| B | 0.20 | 60.0 | 16.67 | 33.33 |
| A and B | 0.05 | 210.0 | 4.76 | 9.52 |

Configuration $i$ ends $\pi_ik_i$ times per unit time. All configurations together produce $\sum_i\pi_ik_i$ dwells per unit time, so

$$\langle t\rangle_{\rm ord}=\frac{1}{\sum_i\pi_ik_i},\qquad \langle t\rangle_{\rm sel}=\sum_i\pi_i\frac{2}{k_i}.$$

Here the first sum is $32.0+30.5+12.0+10.5=85.0$ per second, giving 11.8 ms. The second is $22.50+1.48+6.67+0.48\approx31.1$ ms. The ratio is 2.65, and the simulated two-trap record gives 11.8 and 31.1 ms.

**Q:** Could some set of traps bring the pooled ratio below two?

**A:** Not while each configuration has a constant exit rate. By the Cauchy–Schwarz inequality,

$$\left(\sum_i\frac{\pi_i}{k_i}\right)\left(\sum_i\pi_ik_i\right)\ge\left(\sum_i\sqrt{\frac{\pi_i}{k_i}}\sqrt{\pi_ik_i}\right)^2=\left(\sum_i\pi_i\right)^2=1.$$

The pooled ratio is twice the left side, so it is at least 2, with equality when all the $k_i$ are equal.

**Q:** What if I cannot tell "A filled" from "B filled"?

**A:** First see how far apart they are. For a 3 nm oxide and a 50 nm by 50 nm channel, one electron spread as a sheet at the channel shifts the threshold by $q t_{\rm ox}/(\varepsilon WL)=5.57$ mV, where $W$ and $L$ are the channel sides. At depth $x$ from the channel, only the oxide between trap and gate carries the extra voltage, so the shift is multiplied by $1-x/t_{\rm ox}$. Depths of 0.8 and 1.2 nm give 4.08 and 3.34 mV.

If your noise hides that difference, the two configurations form one middle level. The device cannot pass directly from one to the other, since that would need two jumps at the same instant. Each visit is therefore a single configuration dwell. The level holds 0.35 of the time and is left $30.5+12.0=42.5$ times per second, so its ordinary mean is $0.35/42.5$ s, or 8.24 ms. Its selected mean is $(1.48+6.67)/0.35\approx23.3$ ms. The ratio is 2.82, although you have selected a single visible level. One level on the screen need not mean one exponential law.

**Q:** Can I still extract $\tau_e$ from dwells found at random instants?

**A:** For trap A alone, you can halve the mean total or average the remaining wait, provided that the dwells are exponential. Without that assumption you can average the reciprocal:

$$\left\langle\frac1t\right\rangle_{\rm sel}=\int_0^\infty\frac1t\,\frac{t f(t)}{m}\,dt=\frac1m.$$

In the simulated record this recovers 5.01 ms, with a scatter of about 0.03 ms between samples of this size. It converges slowly for exponential dwells, because $\langle1/t^2\rangle_{\rm sel}=\int f(t)/(mt)\,dt$ diverges logarithmically at short times. If you have a whole record much longer than the dwells, average every complete dwell once. In a short record the ends cut long dwells more often than short ones.

**Q:** My record is finite and sampled. Does that spoil the factor of two?

**A:** Both effects can be calculated. Let the record last $W_t$, and let your instant be $u$ after its start. The visible age is the smaller of $a$ and $u$, with mean $\int_0^u e^{-x/\tau}dx=\tau(1-e^{-u/\tau})$. Averaging over $u$ from 0 to $W_t$, and doubling because the wait is cut in the same way at the other end, gives

$$\langle t\rangle_{\rm visible}=2\tau\left[1-\frac{\tau}{W_t}\left(1-e^{-W_t/\tau}\right)\right].$$

For the 300 ms empty dwells of B in a 10 s record, 600 ms becomes 582 ms, a loss of 3%.

For sampling at interval $\Delta$, let $q_s$ be the probability that a filled sample is followed by an empty one. After a filled sample, the empty probability obeys $\dot p=(1-p)/\tau_e-p/\tau_c$ with $p(0)=0$. Its solution at $\Delta$ is

$$q_s=\frac{\tau_c}{\tau_c+\tau_e}\left(1-e^{-\Delta/\tau_r}\right),\qquad \frac1{\tau_r}=\frac1{\tau_c}+\frac1{\tau_e}.$$

A run of filled samples has mean length $1/q_s$. Around a randomly chosen filled sample there are on average $(1-q_s)/q_s$ more on each side, since the stationary two-state record has the same statistics in reverse. The selected run has mean $1+2(1-q_s)/q_s=(2-q_s)/q_s$, so the ratio is $2-q_s$. At $\Delta=0.1$ ms the means for A filled are 5.06 and 10.03 ms, and the ratio is 1.98.

**Q:** And how close is all this to a real transistor?

**A:** The dimensions and times are rough values for a small Si/SiO$_2$ device at 300 K; real trap times span many decades, and uneven channel current can make real steps differ from the sheet estimate. The factor of two itself needs $s=m$, which one constant exit rate guarantees. If emission needs two successive stages of 4.5 and 0.5 ms, the variances add and the ratio is $1+(4.5^2+0.5^2)/5^2=1.82$. If the traps are 20 nm apart, their Coulomb energy in oxide, without screening by channel or gate, is 18 meV. Letting it speed emission by a factor of 2.04 when both are filled lowers the ordinary filled mean of A to 4.36 ms and raises its ratio to 2.12. This is an unscreened limit, not an estimate for this device: a metal gate about 2 nm from the traps, with the silicon treated only as a dielectric, already cuts the energy to about 0.6 meV and returns the ratio to 2.00. A conducting channel would screen it further. A filled trap also raises the threshold, which at fixed gate voltage can slow the other trap's capture; the model of independent traps leaves this out.

Some other effects move $\tau_e$ but hardly change the factor. With an assumed activation energy of 0.5 eV, it changes by about 6% per kelvin, yet a slow uniform drift over $\pm1$ K gives a pooled ratio of 2.003. The barrier factor for tunnelling from B to the gate, estimated with a rough flat barrier of 3.1 eV and half the free-electron mass, is about $5\times10^{-4}$ of the factor for tunnelling to the channel. With 1.2 V across the oxide, positive at the gate, the barrier tilts and the same estimate gives a few times $10^{-3}$, or about $10^{-2}$ for a somewhat lighter oxide mass. This compares barrier factors only and does not give the gate's share of the emission. A positive gate offers empty states far below the trap level, which can remove most of the thermal activation barrier, so emission to the gate may even dominate in so thin an oxide. Whatever its size, as a second constant exit rate it would leave the dwell exponential. The field is then 4 MV/cm, below a rough breakdown field of 10 MV/cm. That does not exclude slow creation of new traps, which would end the stationarity we assumed.

**Q:** So before I use a factor of two, I should look at the spread of the dwells.

**A:** Yes, within the state you have selected. Equal dwells have $s=0$ and no bias. Gamma-distributed dwells of shape 4 have $s^2/m^2=1/4$ and a ratio of 1.25. One exponential law has $s=m$ and a ratio of 2, and a mixture of different exponentials gives more. The numerical output lists the values for your two traps.

## Table of computed values

```
Trap A tau_c, tau_e: 20, 5 ms
Trap B tau_c, tau_e: 300, 100 ms
Oxide thickness, channel side: 3.0, 50 nm
Trap depths A, B from channel: 0.8, 1.2 nm
Temperature: 300 K
Full charge-sheet step: 5.57 mV
Threshold steps A, B: 4.08, 3.34 mV
A filled, ordinary mean, simulated: 4.998 ms
A filled, selected mean, formula: 10.000 ms
A filled, selected mean, simulated: 10.026 ms
Simulated age, remaining wait: 5.012, 5.013 ms
Share shorter than tau_e, ordinary: 0.6321
Share shorter than tau_e, selected: 0.2642
Selected harmonic mean, simulated: 5.010 ms
Emission rate, true: 200 1/s
Emission rate from selected mean: 100 1/s
A both states, ordinary mean: 12.50 ms
A both states, selected mean: 34.00 ms
A both states, ratio: 2.720
Filled none: probability 0.600, exit rate 53.33 1/s
  ordinary, selected mean: 18.750, 37.500 ms
Filled A: probability 0.150, exit rate 203.33 1/s
  ordinary, selected mean: 4.918, 9.836 ms
Filled B: probability 0.200, exit rate 60.00 1/s
  ordinary, selected mean: 16.667, 33.333 ms
Filled A and B: probability 0.050, exit rate 210.00 1/s
  ordinary, selected mean: 4.762, 9.524 ms
All configurations, ordinary mean: 11.765 ms
All configurations, selected mean: 31.118 ms
Same two, simulated: 11.755, 31.085 ms
All configurations, ratio: 2.645
Merged middle level, means: 8.235, 23.263 ms
Merged middle level, ratio: 2.825
Gamma dwells of shape 4, ratio: 1.250
Sampling interval: 0.1 ms
Sampled A filled, means: 5.063, 10.026 ms
Sampled A filled, ratio: 1.9802
Record length: 10 s
B empty, selected, unlimited record: 600.0 ms
B empty, selected, visible in record: 582.0 ms
Activation energy, drift: 0.5 eV, +/-1 K
Relative change of tau_e per K: 6.45 %
Ratio with temperature drift: 2.0028
Trap separation: 20 nm
Unscreened coupling energy: 18.46 meV
Emission speed-up by coupling: 2.042
Coupled A filled, ordinary mean: 4.362 ms
Coupled A filled, ratio: 2.120
Two-step emission stages: 4.5, 0.5 ms
Two-step emission, ratio: 1.820
Barrier, mass ratio (rough): 3.1 eV, 0.5
Gate/channel tunnelling factor, trap B: 4.7e-04
Oxide voltage, field: 1.2 V, 4.0 MV/cm
Rough breakdown field: 10 MV/cm
```
